# Flat X–W Bands and Transverse Mass in the sp3s* Zincblende Model

## Result and scope

In the nearest-neighbour sp$^3$s$^*$ model of a zincblende crystal without spin-orbit coupling, all ten bands are constant along

$$\mathbf k=\frac{2\pi}{a}(1,q,0),$$

the line from X ($q=0$) through W ($q=1/2$). This holds for any values of the model's parameters. A nondegenerate band therefore has zero inverse transverse mass at X, so its transverse mass there is infinite.

Two limits apply to the statement about the mass.

- It concerns the curvature at X itself. If the conduction minimum lies elsewhere on the line Γ–X, its transverse mass can be finite.
- The p-like levels that are twofold degenerate at X are also flat on X–W, but a single mass tensor does not describe them.

## Hamiltonian and conventions

Each atom carries $s$, $p_x$, $p_y$, $p_z$ and an excited $s$ orbital, written $S$. Subscripts $a$ and $c$ denote anion and cation. The on-site energies are $E_{sa},E_{pa},E_{Sa}$ and $E_{sc},E_{pc},E_{Sc}$, with the same energy for the three p orbitals of an atom.

With an anion at the origin, its four neighbours lie at $\mathbf d=(a/4)\mathbf s$, where

$$\mathbf s=(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1).$$

The Bloch sums carry the phase of the actual atomic position. A coupling from anion to cation is then the sum over bonds of $e^{i\mathbf k\cdot\mathbf d}$ times the two-centre matrix element. For one bond these elements are

$$\langle s_a|H|p_{j,c}\rangle=\tfrac14V_1s_j,\qquad \langle S_a|H|p_{j,c}\rangle=\tfrac14V_3s_j,$$
$$\langle p_{j,a}|H|s_c\rangle=-\tfrac14V_2s_j,\qquad \langle p_{j,a}|H|S_c\rangle=-\tfrac14V_4s_j.$$

The minus signs arise because the bond points the opposite way when seen from the cation, and a p orbital is odd. The s–s element is $V_{ss}/4$. The p–p element is $V_{xx}/4$ for equal orbitals and $V_{xy}s_is_j/4$ for different ones. Couplings of $S$ to $s$ or $S$ on the neighbour are set to zero.

Every $\mathbf s$ satisfies $s_xs_ys_z=1$, so $s_xs_y=s_z$ and cyclically. All bond sums therefore reduce to four functions:

$$g_0=\tfrac14\sum_{\mathbf s}e^{i\mathbf k\cdot\mathbf d},\qquad g_j=\tfrac14\sum_{\mathbf s}s_je^{i\mathbf k\cdot\mathbf d}.$$

For instance, $\langle x_a|H|y_c\rangle=V_{xy}g_z$.

## Bond sums on the line

Let $\theta=\pi q/2$. On X–W, $\mathbf k\cdot\mathbf d=\pi s_x/2+\theta s_y$. Since $s_x$ and $s_y$ are $\pm1$,

$$e^{i\pi s_x/2}=is_x,\qquad e^{i\theta s_y}=\cos\theta+is_y\sin\theta.$$

Multiplying these and using $s_xs_y=s_z$ gives the phase of each bond:

$$e^{i\mathbf k\cdot\mathbf d}=is_x\cos\theta-s_z\sin\theta. \tag{1}$$

The bond vectors obey $\sum s_j=0$ and $\frac14\sum s_is_j=\delta_{ij}$. Hence

$$g_0=0,\quad g_x=i\cos\theta,\quad g_y=0,\quad g_z=-\sin\theta. \tag{2}$$

Two properties of (2) are needed:

$$|g_x|^2+|g_z|^2=1,\qquad g_xg_z^*+g_zg_x^*=0. \tag{3}$$

The second holds because $g_x$ is imaginary and $g_z$ is real.

## Reduction to constant blocks

On the cation, define

$$|u_c\rangle=g_x^*|x_c\rangle+g_z^*|z_c\rangle,\qquad |w_c\rangle=g_z^*|x_c\rangle+g_x^*|z_c\rangle.$$

By (3) these states are normalized and orthogonal. The anion $s$ orbital couples to them as

$$\langle s_a|H|u_c\rangle=V_1(|g_x|^2+|g_z|^2)=V_1,$$
$$\langle s_a|H|w_c\rangle=V_1(g_xg_z^*+g_zg_x^*)=0.$$

The same holds for $S_a$ with $V_3$. The anion $p_y$ orbital couples to $x_c$ through $V_{xy}g_z$ and to $z_c$ through $V_{xy}g_x$, so

$$\langle y_a|H|w_c\rangle=V_{xy}(|g_z|^2+|g_x|^2)=V_{xy},$$
$$\langle y_a|H|u_c\rangle=V_{xy}(g_zg_x^*+g_xg_z^*)=0.$$

On the anion, the matrix elements taken from the cation side are complex conjugates, so the matching states are

$$|u_a\rangle=g_x|x_a\rangle+g_z|z_a\rangle,\qquad |w_a\rangle=g_z|x_a\rangle+g_x|z_a\rangle.$$

The same algebra gives $\langle s_c|H|u_a\rangle=-V_2$, $\langle S_c|H|u_a\rangle=-V_4$ and $\langle y_c|H|w_a\rangle=V_{xy}$, with the crossed elements zero.

All remaining couplings between the atoms contain $g_0$ or $g_y$ and vanish. On each atom $p_x$ and $p_z$ have equal energy, so the on-site matrix stays diagonal in the new basis. The Hamiltonian is now a direct sum of four blocks:

- $\{s_a,S_a,u_c\}$, with couplings $V_1,V_3$.
- $\{s_c,S_c,u_a\}$, with couplings $-V_2,-V_4$.
- $\{y_a,w_c\}$ and $\{y_c,w_a\}$, each with coupling $V_{xy}$.

No matrix element depends on $\theta$. The basis vectors turn with $q$ while the energies stay fixed, which proves the flatness. The argument does not use $q\le1/2$, so it holds along the whole line.

Eliminating the two s-type amplitudes from the first block gives

$$E-E_{pc}=\frac{V_1^2}{E-E_{sa}}+\frac{V_3^2}{E-E_{Sa}}. \tag{4}$$

The second block gives

$$E-E_{pa}=\frac{V_2^2}{E-E_{sc}}+\frac{V_4^2}{E-E_{Sc}}. \tag{5}$$

The two-state blocks have the same pair of energies,

$$E_\pm=\frac{E_{pa}+E_{pc}}2\pm\sqrt{\left(\frac{E_{pa}-E_{pc}}2\right)^2+V_{xy}^2}. \tag{6}$$

The couplings $V_{ss}$ and $V_{xx}$ are absent from (4)–(6): they multiply $g_0$, which is zero on this line.

## From flat lines to the mass

Let $(\delta_x,\delta_y,\delta_z)$ be the displacement from X. Time reversal gives $E(\mathbf k)=E(-\mathbf k)$, and $(2\pi/a)(2,0,0)$ is a reciprocal lattice vector, so a nondegenerate energy is even under reversal of the whole displacement. The twofold rotations about $x$, $y$ and $z$ each reverse two components. Together these operations make $E$ even in each component separately, which excludes the mixed quadratic terms.

Flatness along $y$ removes every pure power of $\delta_y$. Crystal symmetry exchanges the $y$ and $z$ lines and removes every pure power of $\delta_z$. With $D$ a constant, the leading terms are

$$E-E_X=\frac{\hbar^2\delta_x^2}{2m_l}+D\,\delta_y^2\delta_z^2+\cdots. \tag{7}$$

Both transverse inverse masses vanish. If $m_l>0$ and $D>0$, X is a local minimum, though not a strict one, because the energy is constant along two lines through it.

For a twofold level, the effective Hamiltonian near X is a Hermitian $2\times2$ matrix. On each flat line both of its eigenvalues equal $E_X$, so the matrix there is $E_X$ times the identity. Its terms in $\delta_y$ alone and in $\delta_z$ alone therefore vanish, but a matrix multiplying $\delta_y\delta_z$ may remain. Off the lines the pair can split at second order.

If the two atoms are made identical, as in the diamond structure, (4) and (5) coincide. The s-containing levels then also become degenerate at X. Their flatness on X–W survives, but the one-band expansion (7) no longer applies. In silicon the conduction minima lie off X in any case, so this result does not fix their transverse mass.

## Worked example

The parameters are round values in the rough regime of an indirect arsenide such as AlAs, with $a=0.57$ nm. In eV:

- Anion: $E_{sa}=-7.5$, $E_{pa}=1.0$, $E_{Sa}=7.5$.
- Cation: $E_{sc}=-1.2$, $E_{pc}=3.6$, $E_{Sc}=6.7$.
- Couplings: $V_{ss}=-6.7$, $V_{xx}=1.9$, $V_{xy}=4.3$, $V_1=5.1$, $V_2=5.5$, $V_3=4.5$, $V_4=3.5$.

The value of $V_4$ was chosen to place the minimum along Γ–X at X.

The lowest conduction level at X is $E_5=2.330$ eV, from the first block. In (4) the left side is $2.330-3.6=-1.270$ eV, and the right side is

$$\frac{26.01}{9.830}-\frac{20.25}{5.170}=2.646-3.917=-1.271\ \text{eV},$$

which agrees within rounding. The next level, $E_6=3.530$ eV, comes from the second block. Equation (6) gives $2.3\pm\sqrt{1.69+18.49}$, or $-2.192$ and $6.792$ eV, each twice.

Diagonalizing the Hamiltonian summed bond by bond gives the same ten energies at X and W. Over 21 points on the line, the largest variation of any band is $2\times10^{-14}$ eV, which is rounding error. Twenty further sets, with all parameters drawn between $-8$ and $8$ eV, vary by at most $3\times10^{-14}$ eV.

The longitudinal mass at X is $2.0\,m_0$, while the transverse $|m_0/m|$ is zero within a numerical error of $5\times10^{-12}$. At $(2\pi/a)(1,0.1,0.1)$ the conduction band has risen by $1.33$ meV, so $D>0$. Doubling both transverse components from $0.01$ to $0.02$ multiplies the rise by $16.0$, as (7) requires. The same doubling multiplies the splitting of the upper valence pair by $3.99$, consistent with a $\delta_y\delta_z$ term.

## When the valley leaves X

Moving from X towards Γ, write $k_x=(2\pi/a)(1-\delta)$ and $\eta=\pi\delta/2$. Then $g_0=\sin\eta$ and $g_x=i\cos\eta$. To first order in $\eta$, $V_{ss}$ and $V_{xx}$ couple the two three-state blocks.

Relative to a unit p amplitude, level 5 has $s_a$ amplitude $\alpha=V_1/(E_5-E_{sa})$, and level 6 has $s_c$ amplitude $-\beta$, with $\beta=V_2/(E_6-E_{sc})$. At X, $u_c=-i\,x_c$ and $u_a=i\,x_a$, so the p–p term enters with the factor $i\cdot i=-1$. The coupling is

$$\langle5|H|6\rangle=-\eta\,\frac{\alpha\beta V_{ss}+V_{xx}}{\sqrt{N_5N_6}},$$

where $N_5$ and $N_6$ are the squared norms. Level 6 therefore contributes $-|\langle5|H|6\rangle|^2/(E_6-E_5)$ to the energy of level 5.

For the example, $\alpha=0.519$, $\beta=1.163$, $N_5=2.03$ and $N_6=3.57$. The contribution is $-0.53\,\eta^2$ eV. The computed longitudinal mass corresponds to a total of $+0.94\,\eta^2$ eV, so the other terms supply about $1.47\,\eta^2$ eV.

Now raise $V_4$ to $5.0$ eV with all else fixed. Level 5 at X does not move, because $V_4$ is absent from (4). Equation (5) lowers level 6 to about $2.66$ eV, and its contribution grows to about $-3.1\,\eta^2$ eV. That exceeds the earlier positive remainder, so X should become a maximum along Γ–X unless the remainder changes greatly.

Direct calculation confirms this camel's back. The minimum moves to $k_x=0.83\,(2\pi/a)$ and lies $42$ meV below X. Its transverse mass is $3.9\,m_0$, while the transverse inverse mass at X remains zero. An implementation should therefore locate the valley before reporting its mass.

## What lifts the flatness

**Unequal p energies.** The proof needs $p_x$ and $p_z$ to have equal energy. Raise $p_x$ by $\Delta$ on both atoms. Level 5 contains cation p orbitals with weight $w_p=1/N_5=0.493$, of which a fraction $\cos^2\theta$ is $p_x$. Its first-order shift is $\Delta w_p\cos^2\theta$. For $\Delta=0.1$ eV the shift differs between X and W by $0.1\times0.493/2=24.7$ meV; diagonalization gives $24.6$ meV.

**Spin-orbit coupling.** Add $\lambda_c\mathbf L\cdot\boldsymbol\sigma$ on the cation p shell. Since $\mathbf L\cdot\boldsymbol\sigma$ has eigenvalues $1$ and $-2$, $\lambda_c$ is one third of the atomic splitting. The state $u_c$ has no $y$ component, so only $L_y$ has an expectation value. With $(L_y)_{xz}=i$,

$$\langle u_c|L_y|u_c\rangle=2\,\mathrm{Re}[(i\cos\theta)(i)(-\sin\theta)]=\sin2\theta=\sin\pi q.$$

The level splits by $2\lambda_cw_p\sin\pi q$ to first order. This is linear in $q$ near X, so it is a spin splitting and not an ordinary finite mass. For rough atomic splittings of $0.4$ eV (anion) and $0.02$ eV (cation), the formula gives $6.58$ meV at W, as does diagonalization. The anion value does not enter at this order, because level 5 has no anion p component.

**A d shell.** Let an anion d shell at energy $E_d$ couple to cation p orbitals through a π coupling $V$. Represent a d orbital by a symmetric traceless matrix $M$ with $\mathrm{Tr}\,M^2=1$. Let the bond direction be $\mathbf n=\mathbf s/\sqrt3$. For a unit vector $\mathbf t$ normal to the bond, the π-type d orbital is $(\mathbf n\mathbf t^T+\mathbf t\mathbf n^T)/\sqrt2$, and its overlap with $M$ is $\sqrt2\,\mathbf n\cdot M\mathbf t$. It couples with strength $V$ to the part $\mathbf t\cdot\mathbf v$ of a p orbital along $\mathbf v$. Summing over the two directions normal to the bond gives

$$\sqrt2V[\mathbf n\cdot M\mathbf v-(\mathbf n\cdot M\mathbf n)(\mathbf n\cdot\mathbf v)].$$

Take $\mathbf v$ to be the components of $u_c$, $v_j=g_j^*$. By (1) and (2), $\mathbf s\cdot\mathbf v$ is the complex conjugate of the bond phase, so their product is $1$ on every bond. The second term then sums to a multiple of $\mathrm{Tr}\,M=0$. In the first term, $\sum e^{i\mathbf k\cdot\mathbf d}n_i=4g_i/\sqrt3$. By (3), the symmetric part of $g_ig_j^*$ is $\mathrm{diag}(\cos^2\theta,0,\sin^2\theta)$. Removing its trace gives the total squared coupling

$$T^2=\tfrac{32}{3}V^2\left(\cos^4\theta+\sin^4\theta-\tfrac13\right)=\tfrac{32}{3}V^2\left(\tfrac23-\tfrac12\sin^2\pi q\right).$$

A d shell above the band pushes it down by $w_pT^2/(E_d-E_5)$ to second order. The push is largest at X, so the band rises away from X by

$$\Delta E=\frac{16}{3}\frac{V^2w_p}{E_d-E_5}\sin^2\pi q. \tag{8}$$

For a small transverse wavevector $\kappa=2\pi q/a$, this is a positive mass with $\hbar^2/2m_t=\frac43V^2w_pa^2/(E_d-E_5)$. For $E_d=13$ eV and $V=2$ eV it gives $m_t\approx0.48\,m_0$. The second-order shift at X is then about $1.3$ eV, which is not small, so (8) is only a guide; full diagonalization gives $0.54\,m_0$. The other parameters were not refitted, so this shows the mechanism and its size for these inputs, not a fitted band structure.

## Use for real materials

A rough transverse mass for the X valley of AlAs is $0.2\,m_0$, and a rough longitudinal mass is $1\,m_0$. The example's longitudinal mass is thus about twice the typical value, and its transverse mass at X is qualitatively wrong. Its $V_4$ was also chosen to keep the valley at X. The failure matters when a layer confines electrons along a transverse axis. For a $5$ nm layer with hard walls, a mass of $0.2\,m_0$ gives

$$\frac{\hbar^2}{2m_t}\left(\frac{\pi}{5\ \text{nm}}\right)^2=75\ \text{meV},$$

about three times $kT=26$ meV at 300 K. Scaling by the mass gives $28$ meV for the d-shell value and $4$ meV for the camel's-back valley. With the infinite mass at X, this estimate vanishes. Within the model's assumptions, refitting the parameters cannot restore a finite transverse mass at X. When transverse quantization or the density of states of a valley at X itself matters, the Hamiltonian needs further terms, such as d orbitals. Wherever the valley lies, the transverse mass should be checked at the actual minimum. The levels and masses are listed in the numerical output below.

## Table of computed values

```
lattice constant a = 0.57 nm
inputs (eV): Esa = -7.5, Epa = 1.0, ESa = 7.5
inputs (eV): Esc = -1.2, Epc = 3.6, ESc = 6.7
inputs (eV): Vss = -6.7, Vxx = 1.9, Vxy = 4.3
inputs (eV): V1 = 5.1, V2 = 5.5, V3 = 4.5, V4 = 3.5
band: E at X (eV), E at W (eV)
   1:   -9.6543   -9.6543
   2:   -6.1131   -6.1131
   3:   -2.1922   -2.1922
   4:   -2.1922   -2.1922
   5:    2.3296    2.3296
   6:    3.5303    3.5303
   7:    6.7922    6.7922
   8:    6.7922    6.7922
   9:    9.0828    9.0828
  10:   10.9247   10.9247
block s_a,S_a,u_c levels (eV): [-9.6543  2.3296 10.9247]
block s_c,S_c,u_a levels (eV): [-6.1131  3.5303  9.0828]
block p_y,w levels, twice (eV): [-2.1922  6.7922]
largest width on X-W, example: 2e-14 eV
largest width, 20 random sets: 3e-14 eV
Gamma valence top = -0.0022 eV
Gamma conduction level = 3.0535 eV
L conduction level = 2.7679 eV
longitudinal m0/m at X = 0.5016
longitudinal mass at X = 1.994 m0
transverse |m0/m| at X = 5e-12
rise at (1,0.1,0.1) = 1.331 meV
band 5 rise ratio, q doubled = 16.015
bands 3-4 splitting ratio, q doubled = 3.993
camel's back: V4 = 5.0 eV
  minimum at kx = 0.8315 (2 pi/a)
  depth below X = 41.66 meV
  transverse m0/m at minimum = 0.2576
  transverse mass at minimum = 3.882 m0
p_x raised 0.1 eV: X-W change = 24.64 meV
cation p weight of band 5 at X = 0.4934
spin-orbit inputs: anion 0.4, cation 0.02 eV
  band 5 spin splitting at W = 6.582 meV
d shell inputs: level 13.0 eV, pi coupling 2.0 eV
  transverse m0/m at X = 1.8503
  transverse mass at X = 0.540 m0
rough real transverse mass (input) = 0.2 m0
confinement, 5.0 nm layer = 75.2 meV
kT at 300 K = 25.85 meV
```
